# Strain Jump at the Coercive Field of a Uniform Ferroelectric

## Problem

A ferroelectric plate has one polarization component $P$, uniform throughout and normal to its electrodes. At zero stress its equilibrium states obey

$$E=-aP+bP^3,\qquad a>0,\quad b>0, \tag{1}$$

where $E$ is the field along the same axis. The strain along that axis is

$$x=QP^2 , \tag{2}$$

measured from the unpolarized state $P=0$. The plate starts at $E=0$ with negative polarization. The field is then raised slowly through positive values, and the plate stays uniform while it switches.

(a) At what polarization and field does the negative state cease to exist?

(b) Show that the strain after the switch is four times the strain just before it. Does the strain rise steadily between the two values?

(c) Find the piezoelectric slope $dx/dE$ at positive remanence, just before the switch and just after it.

(d) Evaluate the results for a free-standing membrane of thickness 500 nm with remanent polarization $P_s=50\ \mu\mathrm{C/cm^2}$, $a=1.0\times10^8$ m/F and $Q=0.09\ \mathrm{m^4/C^2}$. What would alter the factor of four in a real film?

## Hints

1. Equation (1) gives the field that would hold a chosen $P$ in equilibrium. If the actual field exceeds this value, $P$ grows. Use this to decide which equilibria are stable.

2. The negative state disappears where the curve $E(P)$ has a local maximum. At that field the cubic equation for $P$ has a double root. A cubic without a quadratic term has roots whose sum is zero.

3. The strain depends on $P^2$, but the polarization must still travel from one sign to the other.

4. For the slope, differentiate (2) with respect to $P$ and divide by $dE/dP$. Near the switch, expand the field about its maximum.

## Full solution

### (a) Loss of the negative state

Write $E_{\rm eq}(P)=-aP+bP^3$ for the equilibrium curve. For overdamped motion the polarization changes at a rate proportional to the unbalanced field:

$$\rho\,\frac{dP}{dt}=E-E_{\rm eq}(P),\qquad \rho>0 .$$

Let $P=P_0+\eta$, where $P_0$ is an equilibrium and $\eta$ is small. The zeroth-order terms cancel, leaving

$$\rho\,\frac{d\eta}{dt}=-E'_{\rm eq}(P_0)\,\eta .$$

The disturbance dies out if

$$E'_{\rm eq}(P_0)=-a+3bP_0^2>0 . \tag{3}$$

At zero field, $P(-a+bP^2)=0$. The state $P=0$ has slope $-a$ and is unstable. The other two states are $P=\pm P_s$ with

$$P_s=\sqrt{a/b},$$

and their slope is $-a+3a=2a$, so both are stable.

As a positive field is applied to the state at $-P_s$, its polarization moves toward zero. Stability is lost when the slope in (3) vanishes, at $P=-P_c$, where

$$P_c=\sqrt{\frac{a}{3b}}=\frac{P_s}{\sqrt3}. \tag{4}$$

The field there is the coercive field of this uniform model:

$$E_c=E_{\rm eq}(-P_c)=aP_c-bP_c^3 .$$

Equation (4) gives $bP_c^2=a/3$, hence

$$E_c=aP_c-\frac a3P_c=\frac{2aP_c}{3}=\frac{2aP_s}{3\sqrt3}. \tag{5}$$

### (b) Landing point and strain

Express both coefficients of the equilibrium equation through $P_c$: $a=3bP_c^2$ and $E_c=2aP_c/3=2bP_c^3$. At the coercive field,

$$E_{\rm eq}(P)-E_c=b\left(P^3-3P_c^2P-2P_c^3\right).$$

Because $-P_c$ is a double root and the three roots add to zero, the third root is $2P_c$. Multiplication confirms it:

$$\begin{aligned}
(P+P_c)^2(P-2P_c)
&=(P^2+2P_cP+P_c^2)(P-2P_c)\\
&=P^3+(2-2)P_cP^2+(1-4)P_c^2P-2P_c^3 .
\end{aligned}$$

Therefore

$$E_{\rm eq}(P)-E_c=b(P+P_c)^2(P-2P_c). \tag{6}$$

For a field slightly above $E_c$, the unbalanced field is

$$E-E_{\rm eq}(P)=(E-E_c)+b(P+P_c)^2(2P_c-P).$$

It is positive everywhere from $-P_c$ to $2P_c$, so nothing stops the polarization on the way. It settles slightly above $2P_c$, and at $2P_c$ in the limit $E\to E_c$. The slope there is $-a+12bP_c^2=-a+4a=3a>0$, so the new state is stable.

The two strains are

$$x_{\rm before}=QP_c^2,\qquad x_{\rm after}=Q(2P_c)^2=4QP_c^2,$$

and so

$$\boxed{\frac{x_{\rm after}}{x_{\rm before}}=4.} \tag{7}$$

With the spontaneous strain $x_s=QP_s^2$ and $P_c^2=P_s^2/3$, the values are $x_s/3$ and $4x_s/3$. The final strain is four times the initial one, while the increment is three times the initial one and equals $x_s$.

The strain does not rise steadily. The polarization passes through zero, so the strain first falls from $x_s/3$ to zero and then rises to $4x_s/3$. This sequence belongs to a polarization that keeps to one axis.

"At the coercive field" means the limit from just below to just above. At $E=E_c$ itself, the old state is still an equilibrium, but a marginal one. To see how the limit is approached, put $E=E_c(1-\delta)$ with small $\delta>0$, and write the negative state as $P=-(P_c+u)$. Equation (6) gives

$$-E_c\delta=-bu^2(3P_c+u).$$

Since $E_c=2bP_c^3$, to leading order

$$2bP_c^3\delta=3bP_cu^2,\qquad \frac{u}{P_c}=\sqrt{\frac{2\delta}{3}}. \tag{8}$$

The upper state has a finite slope $3a$, so it shifts in proportion to $\delta$, which is much less than $\sqrt\delta$. The ratio between the two sides is then

$$\frac{x_{\rm after}}{x_{\rm before}}\simeq\frac{4}{(1+u/P_c)^2}\simeq4\left(1-2\sqrt{\frac{2\delta}{3}}\right). \tag{9}$$

A numerical relaxation from $-P_s$ at $E_c(1-10^{-6})$, continued at $E_c(1+10^{-6})$, gave a ratio of 3.99348. Equation (9) accounts for the small deficit.

The ratio also depends on the reference length. If strain is measured from the remanent plate, $x_s$ must be subtracted from both values:

$$\frac{x_s}{3}-x_s=-\frac{2x_s}{3},\qquad
\frac{4x_s}{3}-x_s=+\frac{x_s}{3}.$$

The plate is then shorter than its reference before the switch and longer after it. The increment is still $x_s$, but the ratio is $-1/2$. The factor of four requires the unpolarized reference stated with (2).

### (c) Piezoelectric slope

Along a stable branch,

$$\frac{dx}{dE}=\frac{dx/dP}{dE_{\rm eq}/dP}=\frac{2QP}{-a+3bP^2}. \tag{10}$$

At positive remanence the denominator is $2a$, so

$$\left.\frac{dx}{dE}\right|_{P_s}=\frac{QP_s}{a}.$$

Just after the switch, $P=2P_c$ and the denominator is $3a$:

$$\left.\frac{dx}{dE}\right|_{2P_c}=\frac{4QP_c}{3a}.$$

Just before it, use $P=-(P_c+u)$. The denominator becomes

$$-a+3b(P_c^2+2P_cu+u^2)\simeq6bP_cu=2a\frac{u}{P_c},$$

because $3bP_c^2=a$. With (8),

$$\frac{dx}{dE}\simeq-\frac{2QP_c}{2a\sqrt{2\delta/3}}
=-\frac{QP_c}{a}\sqrt{\frac{3}{2\delta}}. \tag{11}$$

The sign is negative because the growing field reduces $|P|$ and shortens the plate. The magnitude diverges because the polarization becomes infinitely compliant at the end of the branch; the strain itself stays finite. The slope describes a reversible response to a small change of field, so it does not include the jump.

### (d) Numbers and their reach

The values of $P_s$, $a$ and $Q$ are rough ones for tetragonal lead zirconate titanate. The cubic law is a simplification for this material: typical Landau coefficients let a fifth-order term supply half or more of the restoring field at $P_s$, which brings the one-axis strain ratio down to about three near the boundary with the rhombohedral phase and to about 2.5 at the titanium-rich end (see Variation 2). With a fifth-order share $s$ the slope at remanence also falls, to $QP_s/[a(1+s)]$, which is 300 pm/V for $s=0.5$. The numbers below are those of the cubic model. In SI units $P_s=0.50\ \mathrm{C/m^2}$, so $b=a/P_s^2=4.0\times10^8\ \mathrm{m^5/(C^2F)}$. Equations (4) and (5) give

$$P_c=\frac{50}{\sqrt3}=28.9\ \mu\mathrm{C/cm^2},$$

$$E_c=\frac{2(1.0\times10^8)(0.289)}{3}\ \mathrm{V/m}=0.19\ \mathrm{MV/cm}.$$

Across 500 nm this is 9.6 V. The polarization goes from $-28.9$ to $+57.7\ \mu\mathrm{C/cm^2}$.

The spontaneous strain is $x_s=0.09(0.50)^2=2.25\%$. The strain goes from 0.75% to 3.00%. Relative to the remanent membrane, it goes from $-1.50\%$ to $+0.75\%$.

The piezoelectric slope is 450 pm/V at positive remanence and 346 pm/V just after the switch. At $\delta=10^{-4}$ it is about $-3.2\times10^4$ pm/V, and at $\delta=10^{-6}$ about $-3.2\times10^5$ pm/V. A hundredfold reduction of $\delta$ raises the magnitude tenfold, as (11) requires.

**Comparison with a real film.** The polarization and strain scales are reasonable for a single domain of this material family, but two things can end the negative state before the one-axis limit. First, the polarization of a free domain can rotate away from the normal. Landau models with three polarization components place this instability below the one-axis coercive field for tetragonal compositions near the boundary with the rhombohedral phase, and the strain ratio across the jump is then only about two. Second, a real film usually reverses by nucleation and growth of domains, at a field below the uniform limit. Take 0.05 MV/cm as a rough film coercive field. The two uniform end states at that field are close to $\pm P_s+E/(2a)$, since the slope at remanence is $2a$. The shift is only $2.5\ \mu\mathrm{C/cm^2}$, and the full cubic gives a strain ratio of 1.23 between fully reversed states. Thus early switching cuts the strain increment from $x_s$ to about $0.2x_s$, even if the material obeys (1) and (2) inside each domain. Against a rough breakdown field of 1 MV/cm, the uniform coercive field is 19%, so breakdown need not come first in a film of that quality.

**Electrode screening.** Suppose each electrode has a screening length $\lambda$ and that the electrode charge density is close to $P$. The two interfaces then take up a voltage $2\lambda P/\varepsilon_0$. For thickness $t$, the applied field is

$$\frac Vt=E_{\rm eq}(P)+\frac{2\lambda P}{\varepsilon_0t}
=-\left(a-\frac{2\lambda}{\varepsilon_0t}\right)P+bP^3 .$$

This changes $a$ but not the form of the cubic. While the new coefficient remains positive, the factor stays at four. For $\lambda=0.02$ nm, $a$ falls by 9% and the coercive field falls to 0.17 MV/cm.

**Heating.** The energy dissipated per volume during the jump is the integral of the unbalanced field. With $w=P+P_c$, equation (6) gives

$$\int_0^{3P_c}bw^2(3P_c-w)\,dw
=b\left(27-\frac{81}{4}\right)P_c^4
=\frac{27}{4}bP_c^4=\frac34aP_s^2 .$$

The last step uses $bP_c^2=a/3$ and $P_c^2=P_s^2/3$. This is 18.8 J/cm³.

There is also reversible heat. Let $a=a_0(T_0-T)$ with $b$ independent of temperature. The free-energy term $-a_0(T_0-T)P^2/2$ gives the polarization entropy $-a_0P^2/2$. Since $P^2$ increases by $3P_c^2=P_s^2$, the entropy falls by $a_0P_s^2/2$, and heat $Ta_0P_s^2/2$ is released into the lattice. For a rough Curie constant $1/(\varepsilon_0a_0)=4\times10^5$ K and $T=300$ K, this is 10.6 J/cm³.

With a heat capacity of 3 J/(cm³ K), the total warms an isolated membrane by about 9.8 K. Since $T_0-T=354$ K, this lowers $a$ by a few percent. The final strain is then 3.93 times the initial one. This first estimate uses the heat calculated for the unwarmed jump and takes the membrane to be at 300 K when the jump starts; a full energy balance gives 9.7 K and the same 3.93. A membrane isolated during the whole ramp first cools by about 2 K, switches at a field 1% higher, and gives 3.95.

**Thermal escape.** Heat can also carry a uniform capacitor over its energy barrier before $E_c$. For an area of 100 nm by 100 nm, the zero-field barrier is about $7.5\times10^6\,k_BT$. If escape is taken to occur at a barrier of $30\,k_BT$, the switching field is lowered by only $2.6\times10^{-4}$ of $E_c$. The ratio nevertheless falls to 3.90, because (9) contains the square root of this small shift. The strain ratio is therefore more sensitive to early switching than the coercive field is.

## Variation 1: A film clamped in its plane

**Question.** The film is now bonded to a rigid substrate that holds its in-plane lattice at the unpolarized size. Its top surface is free. Does the factor of four survive?

**Solution.** Let $Q_t$ be the transverse electrostriction coefficient. A free film would have in-plane strain $Q_tP^2$. Clamping cancels it with an elastic strain

$$e_1=e_2=-Q_tP^2 .$$

Use isotropic elasticity with Young's modulus $Y$ and Poisson ratio $\nu$. The normal stress is zero and the in-plane stresses are equal, $\sigma_1=\sigma_2=\sigma$. Hooke's law gives

$$e_1=\frac{(1-\nu)\sigma}{Y},\qquad
e_3=-\frac{2\nu\sigma}{Y}=-\frac{2\nu}{1-\nu}e_1 .$$

The total normal strain is therefore

$$x=QP^2+e_3=\left(Q+\frac{2\nu Q_t}{1-\nu}\right)P^2=Q'P^2 .$$

The elastic energy density is

$$\frac12(\sigma e_1+\sigma e_2)=\sigma e_1=\frac{Y}{1-\nu}Q_t^2P^4 .$$

Its derivative with respect to $P$ adds to the field in (1), so

$$E=-aP+b'P^3,\qquad b'=b+\frac{4YQ_t^2}{1-\nu}.$$

Both laws keep their form. The ratio is still four when $Q'\ne0$, although the strains and the coercive field change.

For rough values $Y=100$ GPa, $\nu=0.30$ and $Q_t=-0.04\ \mathrm{m^4/C^2}$, with $a$, $b$ and $Q$ as before, $b'=1.31\times10^9\ \mathrm{m^5/(C^2F)}$ and $Q'=0.056\ \mathrm{m^4/C^2}$. The coercive field falls to 0.11 MV/cm. The normal strain goes from 0.14% to 0.57%, far below the free membrane's 0.75% and 3.00%. Clamping reduces the strain in two ways: it lowers the polarization, and the stretched plane contracts the film along its normal.

These numbers assume that the polarization stays along the normal. In Landau models with three polarization components, lead zirconate titanate near the boundary with the rhombohedral phase does not meet this condition when clamped at its unpolarized size: its polarization tilts away from the normal even at zero field. The factor of four does not describe such a film.

If the substrate instead imposes an in-plane misfit $x_m$, then $e_1=x_m-Q_tP^2$. The energy gains a term in $P^2$, which changes $a$, and the normal strain gains the constant $-2\nu x_m/(1-\nu)$. The factor of four then holds for the part of the strain proportional to $P^2$, provided the new linear coefficient still gives two polar states.

## Variation 2: A fifth-order term in the field

**Question.** Replace (1) by $E=-aP+bP^3+cP^5$ with $a>0$ and $c>0$, keeping $x=QP^2$. Is the strain ratio larger or smaller than four?

**Solution.** Let $-P_c$ again mark the end of the negative branch. Zero slope there gives

$$a=3bP_c^2+5cP_c^4 . \tag{12}$$

The coercive field is $E_c=aP_c-bP_c^3-cP_c^5$. Compare it with the field needed to hold the former landing point $2P_c$:

$$\begin{aligned}
E_{\rm eq}(2P_c)-E_c
&=(-2aP_c+8bP_c^3+32cP_c^5)-(aP_c-bP_c^3-cP_c^5)\\
&=-3aP_c+9bP_c^3+33cP_c^5\\
&=18cP_c^5>0 .
\end{aligned}$$

The last line uses (12). The state at $2P_c$ would need more field than is present. For $P>P_c$ the curve $E_{\rm eq}$ rises: its slope is a quadratic in $P^2$ with negative constant term and positive leading coefficient, so it has one positive zero, at $P^2=P_c^2$. The landing point therefore lies below $2P_c$, and the strain ratio is less than four. The sign of $b$ was not needed.

For numbers, hold $a$ and $P_s$ fixed and let the fifth-order term supply a fraction $s$ of the restoring field at $P_s$:

$$b=(1-s)\frac{a}{P_s^2},\qquad c=s\frac{a}{P_s^4}.$$

For $s=0.1$ the ratio is 3.76, and for $s=0.5$ it is 3.13. The coercive field rises from 0.19 MV/cm at $s=0$ to 0.20 and 0.23 MV/cm. The factor of four is thus a property of the cubic law, while a ratio below four follows from the stiffer restoring field at large polarization. The numerical output lists the values for both variations.

## Values computed for the example and the checks

```
INPUTS (rough typical values)
remanent polarization P_s = 50.0 uC/cm2
a = 1.000e+08 m/F; b = 4.000e+08 m^5/(C^2 F)
Q = 0.090 m^4/C^2; thickness = 500 nm; T = 300 K
SWITCHING
coercive field E_c = 0.1925 MV/cm = 1.9245e+07 V/m
coercive voltage = 9.62 V
P before = -28.87 uC/cm2
P after = 57.74 uC/cm2
spontaneous strain x_s = 2.250 %
strain before = 0.750 %
strain after = 3.000 %
strain increment = 2.250 %
strain ratio = 4.00000
before, from remanent state = -1.500 %
after, from remanent state = 0.750 %
relaxation test: relative field gap = 1.0e-06
relaxation test: strain ratio = 3.99348
dx/dE at positive remanence = 450.0 pm/V
dx/dE just after jump = 346.4 pm/V
dx/dE at E_c(1-1e-4) = -31993 pm/V
dx/dE at E_c(1-1e-6) = -318375 pm/V
NEGLECTED EFFECTS (rough inputs)
P^5 share 0.1: E_c = 0.1990 MV/cm, ratio = 3.759
P^5 share 0.5: E_c = 0.2277 MV/cm, ratio = 3.126
domain switching field = 0.050 MV/cm
strain ratio at that field = 1.225
breakdown field = 1.00 MV/cm; E_c share = 0.192
screening length per electrode = 0.020 nm
screening: relative reduction of a = 0.0904
screening: E_c = 0.1670 MV/cm, ratio = 4.0000
clamping: Y = 100 GPa, Poisson ratio = 0.30
clamping: transverse Q = -0.040 m^4/C^2
clamping: effective Q = 0.0557 m^4/C^2
clamping: effective b = 1.314e+09 m^5/(C^2 F)
clamping: E_c = 0.1062 MV/cm, ratio = 4.0000
clamping: strain before = 0.141 %
clamping: strain after = 0.565 %
Curie constant = 4.0e+05 K; T0 = 654 K
heat capacity = 3.0 J/(cm3 K)
dissipated energy = 18.75 J/cm3
entropy heat = 10.59 J/cm3
adiabatic warming = 9.8 K; warm ratio = 3.926
capacitor side = 100 nm
uniform barrier at zero field = 7.54e+06 kT
assumed escape barrier = 30 kT
relative lowering of switching field = 2.57e-04
strain ratio at thermal escape = 3.897
```
